**Volume share of silicon's Raman redshift**

The program estimates the share $f=3\alpha\gamma E/|dE/dT|_P$, where $E$ is the optical phonon energy, $\alpha$ the linear expansion coefficient, $\gamma$ the mode's Gruneisen parameter, and the denominator the total slope at constant pressure. Rough silicon inputs near 300 K give $f\approx0.18$, with a range of 0.14 to 0.24 when $\alpha$, $\gamma$ and the total slope vary over the stated intervals. These inputs are typical values, not results of a first-principles calculation. For a separate quantum oscillator in a cell of variable volume, the program asserts that the fixed-volume slope inferred from heating and pressure runs agrees with the directly computed one to within 0.1 percent; the output shows $-0.039898$ and $-0.039897$. It also asserts that the fixed-volume slope vanishes without anharmonic terms, and that it is positive with the quartic term alone. Enlarging the oscillator basis from 60 to 80 states produces no change at the printed precision. Further assertions confirm that the nonlinearity of the volume law over 50 K at constant $\alpha$ and the generous thermal-carrier estimate are both small. The growth of $\alpha$ itself matters more: with the program's rough values at 300 and 350 K, it makes the volume shift over that interval about 6 percent larger than the linear estimate.

## Verification by program

```python
# Result under test: the share of a Raman line's redshift per kelvin that
# comes from volume change is
#     share = 3 * alpha * gamma * E / |dE/dT at constant pressure|
# E     : optical phonon energy (hbar = 1)
# alpha : linear thermal expansion coefficient
# gamma : -(d ln E / d ln V) at fixed temperature
# Silicon inputs are rough typical values. The split into a volume part and
# a fixed-volume part is tested on a quantum anharmonic oscillator whose
# frequency depends on the cell volume (dimensionless units, hbar = k = 1).

from itertools import product
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

# ---------- solvable model: one oscillator in a cell of variable volume ----
BARE_GAMMA = 1.0      # harmonic frequency = exp(-BARE_GAMMA * x), x = ln V
STIFFNESS = 60.0      # static energy = STIFFNESS * x**2 / 2
MODEL_T = 0.4         # temperature in units of the bare mode energy
CUBIC, QUARTIC = 0.08, 0.006


def thermal_state(x, temp, cubic, quartic, size):
    """Return mean line energy and thermal mean of q**2 at fixed x."""
    n = np.arange(size)
    q = np.diag(np.sqrt(n[1:] / 2.0), 1)
    q = q + q.T
    q2 = q @ q
    ham = np.diag(n + 0.5) + 0.5 * (np.exp(-2 * BARE_GAMMA * x) - 1) * q2
    ham = ham + cubic * (q2 @ q) + quartic * (q2 @ q2)
    energy, vec = np.linalg.eigh(ham)
    prob = np.exp(-(energy - energy[0]) / temp)
    prob /= prob.sum()
    q_eigen = vec.T @ q @ vec
    weight = (prob[:-1] - prob[1:]) * np.diag(q_eigen, 1) ** 2
    line = np.sum(weight * np.diff(energy)) / np.sum(weight)
    q2_mean = np.sum(prob * np.sum(vec * (q2 @ vec), axis=0))
    return line, q2_mean


def equilibrium(temp, pressure, cubic, quartic, size):
    """x that makes free energy plus pressure * volume stationary."""
    def slope(x):
        q2_mean = thermal_state(x, temp, cubic, quartic, size)[1]
        vibration = -BARE_GAMMA * np.exp(-2 * BARE_GAMMA * x) * q2_mean
        return STIFFNESS * x + pressure * np.exp(x) + vibration
    return brentq(slope, -0.1, 0.2, xtol=1e-14, rtol=1e-13)


def model_slopes(cubic, quartic, size=60):
    """Expansion, gamma, total and clamped slopes of ln(line energy)."""
    dt, dp = 0.004, 0.05

    def log_line(x, temp):
        return np.log(thermal_state(x, temp, cubic, quartic, size)[0])

    x_mid = equilibrium(MODEL_T, 0.0, cubic, quartic, size)
    x_hot = equilibrium(MODEL_T + dt, 0.0, cubic, quartic, size)
    x_cold = equilibrium(MODEL_T - dt, 0.0, cubic, quartic, size)
    x_press = equilibrium(MODEL_T, dp, cubic, quartic, size)
    x_pull = equilibrium(MODEL_T, -dp, cubic, quartic, size)
    expansion = (x_hot - x_cold) / (2 * dt)
    gamma_line = -(log_line(x_press, MODEL_T) - log_line(x_pull, MODEL_T))
    gamma_line /= x_press - x_pull
    total = log_line(x_hot, MODEL_T + dt) - log_line(x_cold, MODEL_T - dt)
    clamped = log_line(x_mid, MODEL_T + dt) - log_line(x_mid, MODEL_T - dt)
    return expansion, gamma_line, total / (2 * dt), clamped / (2 * dt)


beta_m, gamma_m, total_m, clamped_m = model_slopes(CUBIC, QUARTIC)
inferred_m = total_m + gamma_m * beta_m
# Tolerance covers second-order errors of the central differences.
assert abs(inferred_m - clamped_m) < 1e-3 * abs(clamped_m)
assert total_m < 0 and clamped_m < 0
share_m = gamma_m * beta_m / abs(total_m)

beta_h, gamma_h, total_h, clamped_h = model_slopes(0.0, 0.0)
share_h = gamma_h * beta_h / abs(total_h)
assert abs(clamped_h) < 1e-8
assert total_h < 0 and abs(share_h - 1) < 1e-5

clamped_quartic = model_slopes(0.0, QUARTIC)[3]
assert clamped_quartic > 0

larger = model_slopes(CUBIC, QUARTIC, size=80)
basis_shift = abs(larger[3] - clamped_m)
assert basis_shift < 1e-7

# ---------- silicon estimate, rough typical inputs -------------------------
temperature = 300.0        # K
mode_energy = 0.064        # eV
alpha = 2.6e-6             # 1/K
gamma = 1.0
total_slope = -2.7e-6      # eV/K, constant pressure
k_ev = const.k / const.e   # eV/K
to_wavenumber = const.e / (const.h * const.c * 100)   # 1/cm per eV

volume_slope = -3 * alpha * gamma * mode_energy
fixed_volume_slope = total_slope - volume_slope
share = volume_slope / total_slope
assert 0.15 < share < 0.25

# Finite expansion of the cube edge, followed by the power law in volume.
step = 50.0                # K
volume_ratio = (1 + alpha * step) ** 3
finite_shift = mode_energy * (volume_ratio ** (-gamma) - 1)
linear_shift = volume_slope * step
nonlinearity = abs(finite_shift / linear_shift - 1)
assert nonlinearity < 1e-3

# Range of the share when the rough inputs vary independently.
gamma_range = (0.9, 1.1)
alpha_range = (2.5e-6, 2.7e-6)
slope_range = (2.4e-6, 3.0e-6)
corners = [3 * a * g * mode_energy / s
           for a, g, s in product(alpha_range, gamma_range, slope_range)]
share_low, share_high = min(corners), max(corners)
assert share_high < 0.5


# Temperature variation: fixed-volume slope is assumed proportional to dn/dT,
# n being the occupation of a phonon with half the optical energy.
def occupation(temp):
    return 1 / np.expm1(0.5 * mode_energy / (k_ev * temp))


def occupation_slope(temp):
    n = occupation(temp)
    return 0.5 * mode_energy / (k_ev * temp**2) * n * (n + 1)


difference = (occupation(300.1) - occupation(299.9)) / 0.2
assert abs(difference / occupation_slope(300.0) - 1) < 1e-5

alpha_at = {250.0: 2.2e-6, 350.0: 2.9e-6}   # rough values, 1/K
share_at = {}
for temp, alpha_t in alpha_at.items():
    scale = occupation_slope(temp) / occupation_slope(temperature)
    volume_t = -3 * alpha_t * gamma * mode_energy
    share_at[temp] = volume_t / (volume_t + fixed_volume_slope * scale)

# Generous carrier bound: exp(-gap/2kT) pairs per atom, each removing the
# whole mode energy.
gap = 1.1                  # eV, rough
pairs = np.exp(-gap / (2 * k_ev * temperature))
carrier_slope = mode_energy * pairs * gap / (2 * k_ev * temperature**2)
assert carrier_slope < 1e-3 * abs(fixed_volume_slope)

# A crystal held at fixed volume, read with the free-crystal calibration.
apparent_rise = fixed_volume_slope * step / total_slope

print("SILICON, rough typical inputs")
print(f"temperature: {temperature:.0f} K")
print(f"optical phonon energy: {mode_energy:.3f} eV")
print(f"linear expansion coefficient: {alpha:.1e} 1/K")
print(f"optical Gruneisen parameter: {gamma:.1f}")
print(f"total slope, constant pressure: {total_slope:.1e} eV/K")
print("SILICON, results")
print(f"volume expansion coefficient: {3 * alpha:.2e} 1/K")
print(f"volume part of slope: {volume_slope:.2e} eV/K")
print(f"fixed-volume part of slope: {fixed_volume_slope:.2e} eV/K")
print(f"share from volume change: {share:.3f}")
print(f"total slope converted: {total_slope*to_wavenumber:.4f} cm^-1/K")
print(f"volume part converted: {volume_slope*to_wavenumber:.4f} cm^-1/K")
print("ROBUSTNESS")
print(f"gamma range: {gamma_range[0]} to {gamma_range[1]}")
print(f"alpha range: {alpha_range[0]:.1e} to {alpha_range[1]:.1e} 1/K")
print(f"|total slope| range: {slope_range[0]:.1e} to "
      f"{slope_range[1]:.1e} eV/K")
print(f"share over these ranges: {share_low:.3f} to {share_high:.3f}")
for temp in alpha_at:
    print(f"alpha at {temp:.0f} K (rough): {alpha_at[temp]:.1e} 1/K")
    print(f"share at {temp:.0f} K: {share_at[temp]:.3f}")
print("NEGLECTED EFFECTS AND USE")
print(f"temperature step: {step:.0f} K")
print(f"relative nonlinearity of volume shift, fixed alpha: {nonlinearity:.1e}")
print(f"band gap (rough): {gap:.1f} eV")
print(f"carrier factor exp(-gap/2kT): {pairs:.1e}")
print(f"bound on carrier slope: {carrier_slope:.1e} eV/K")
print(f"apparent rise at fixed volume: {apparent_rise:.1f} K")
print("OSCILLATOR MODEL, bare mode energy = 1")
print(f"temperature: {MODEL_T}, stiffness: {STIFFNESS:.0f}")
print(f"cubic, quartic coefficients: {CUBIC}, {QUARTIC}")
print(f"bare gamma: {BARE_GAMMA:.1f}")
print(f"gamma from pressure runs: {gamma_m:.4f}")
print(f"volume expansion coefficient: {beta_m:.6f}")
print(f"total slope of ln(line energy): {total_m:.6f}")
print(f"clamped slope, direct: {clamped_m:.6f}")
print(f"clamped slope, inferred: {inferred_m:.6f}")
print(f"share from volume change: {share_m:.3f}")
print(f"share without anharmonic terms: {share_h:.6f}")
print(f"clamped slope, quartic only: {clamped_quartic:.6f}")
print(f"clamped slope change, basis 60 to 80: {basis_shift:.1e}")
print("finished without a failed check")
```

Printed output:

```
SILICON, rough typical inputs
temperature: 300 K
optical phonon energy: 0.064 eV
linear expansion coefficient: 2.6e-06 1/K
optical Gruneisen parameter: 1.0
total slope, constant pressure: -2.7e-06 eV/K
SILICON, results
volume expansion coefficient: 7.80e-06 1/K
volume part of slope: -4.99e-07 eV/K
fixed-volume part of slope: -2.20e-06 eV/K
share from volume change: 0.185
total slope converted: -0.0218 cm^-1/K
volume part converted: -0.0040 cm^-1/K
ROBUSTNESS
gamma range: 0.9 to 1.1
alpha range: 2.5e-06 to 2.7e-06 1/K
|total slope| range: 2.4e-06 to 3.0e-06 eV/K
share over these ranges: 0.144 to 0.238
alpha at 250 K (rough): 2.2e-06 1/K
share at 250 K: 0.169
alpha at 350 K (rough): 2.9e-06 1/K
share at 350 K: 0.197
NEGLECTED EFFECTS AND USE
temperature step: 50 K
relative nonlinearity of volume shift, fixed alpha: 2.6e-04
band gap (rough): 1.1 eV
carrier factor exp(-gap/2kT): 5.8e-10
bound on carrier slope: 2.6e-12 eV/K
apparent rise at fixed volume: 40.8 K
OSCILLATOR MODEL, bare mode energy = 1
temperature: 0.4, stiffness: 60
cubic, quartic coefficients: 0.08, 0.006
bare gamma: 1.0
gamma from pressure runs: 1.2721
volume expansion coefficient: 0.013522
total slope of ln(line energy): -0.057100
clamped slope, direct: -0.039897
clamped slope, inferred: -0.039898
share from volume change: 0.301
share without anharmonic terms: 1.000000
clamped slope, quartic only: 0.019369
clamped slope change, basis 60 to 80: 0.0e+00
finished without a failed check
```
